# Why weak modulation opens a gap in one dimension but not two: verification in Python

```python
"""Weak periodic index modulation: a gap in 1D, no complete gap in 2D.

Result under test: in 1D, eps = eps0*(1 + delta*cos(2 pi x/a)) opens a relative
gap delta/2 for any small delta. In 2D the Bragg frequency varies along the zone
boundary, so bands 1 and 2 of a square lattice overlap for every pattern with
eps_max/eps_min < 2 (triangular lattice: 4/3).
Symbols: a = pitch; k and G in units 2 pi/a; frequency f = a/wavelength;
X = (1/2, 0), M = (1/2, 1/2); pol 'E' = E along the rods, 'H' = H along the rods;
phi = angle of k from the normal of the zone edge; kappa = field decay rate.
"""
import itertools
import numpy as np
from scipy.constants import c
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import j1
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh

X = np.array([0.5, 0.0])
M = np.array([0.5, 0.5])


def plane_waves(cut):
    r = range(-cut, cut + 1)
    return np.array(list(itertools.product(r, r)), dtype=float)


def bands(k, g, inv_eps, pol):
    """Frequencies from the full plane-wave matrix."""
    p = g + k
    if pol == 'E':
        s = np.linalg.norm(p, axis=1)
        h = s[:, None] * inv_eps * s[None, :]
    else:
        h = (p @ p.T) * inv_eps
    return np.sqrt(np.clip(np.linalg.eigvalsh(h), 0, None))


def inverse_cosine(g, eps0, delta):
    d2 = np.sum((g[:, None] - g[None]) ** 2, axis=2)
    return np.linalg.inv(eps0 * ((d2 == 0) + 0.5 * delta * (d2 == 1)))


def rod_shape(q):
    """Normalised Fourier transform of a disc, q = |G| times radius."""
    safe = np.where(q > 0, q, 1.0)
    return np.where(q > 0, 2 * j1(safe) / safe, 1.0)


def inverse_rods(g, n_rod, n_bg, radius):
    d = np.linalg.norm(g[:, None] - g[None], axis=2)
    contrast = n_rod**2 - n_bg**2
    eps = n_bg**2 * (d == 0) + contrast * np.pi * radius**2 * rod_shape(
        2 * np.pi * d * radius)
    return np.linalg.inv(eps)


# ---------- one dimension: gap and decay ----------
def edges_1d(eps0, delta):
    p = np.arange(-8, 8) + 0.5
    eps = eps0 * (np.eye(16) + 0.5 * delta * (np.eye(16, k=1) + np.eye(16, k=-1)))
    h = np.abs(p)[:, None] * np.linalg.inv(eps) * np.abs(p)[None, :]
    return np.sqrt(np.linalg.eigvalsh(h)[:2])


def decay_per_period(delta):
    """Decay at the Bragg frequency from integration over one period."""
    def rhs(x, y):
        w = np.pi**2 * (1 + delta * np.cos(2 * np.pi * x))
        return [y[1], -w * y[0], y[3], -w * y[2]]
    y = solve_ivp(rhs, (0, 1), [1, 0, 0, 1], method='DOP853',
                  rtol=1e-12, atol=1e-13).y[:, -1]
    half_trace = abs(y[0] + y[3]) / 2
    assert half_trace > 1          # no Bloch state with real k
    return np.arccosh(half_trace)


for delta in (0.005, 0.02, 0.08):
    lo, hi = edges_1d(2.0, delta)
    assert abs((hi - lo) / (0.5 / np.sqrt(2.0)) / (delta / 2) - 1) < 0.01
    assert abs(decay_per_period(delta) / (np.pi * delta / 4) - 1) < 0.01

# ---------- two dimensions: local splitting along the zone edge ----------
g3 = plane_waves(3)
g5 = plane_waves(5)
inv_test = inverse_cosine(g3, 2.0, 0.02)
for tangent in (0.0, 0.3, 0.5):
    k_edge = np.array([0.5, 0.5 * tangent])
    f_bragg = np.linalg.norm(k_edge) / np.sqrt(2.0)
    cos2phi = np.cos(2 * np.arctan(tangent))
    for pol, factor in (('E', 1.0), ('H', abs(cos2phi))):
        f = bands(k_edge, g3, inv_test, pol)
        assert abs((f[1] - f[0]) / f_bragg / (0.01 * factor) - 1) < 0.01


def blocked_angle(eps0, delta):
    """Angle at which the top of band 1 on the edge reaches the X frequency."""
    inv = inverse_cosine(g3, eps0, delta)
    def miss(phi):
        k = np.array([0.5, 0.5 * np.tan(phi)])
        return bands(k, g3, inv, 'E')[0] - 0.5 / np.sqrt(eps0)
    return brentq(miss, 1e-4, 0.4)


for delta in (0.004, 0.016):
    assert abs(blocked_angle(2.0, delta) / np.sqrt(delta / 2) - 1) < 0.03


# ---------- empty-lattice overlap of successive bands ----------
def empty_overlap(basis, nbands=10):
    """max f_n / min f_(n+1) on a k grid; the grid can only underestimate it."""
    dim = len(basis)
    frac = np.array(list(itertools.product(np.arange(48) / 48, repeat=dim)))
    lat = np.array(list(itertools.product(range(-12 if dim == 1 else -6,
                                                12 if dim == 1 else 6),
                                          repeat=dim)))
    q = (frac[:, None, :] + lat[None]) @ np.array(basis)
    f = np.sort(np.linalg.norm(q, axis=2), axis=1)
    return np.array([f[:, n].max() / f[:, n + 1].min() for n in range(nbands)])


line = empty_overlap([[1.0]])
square = empty_overlap([[1.0, 0.0], [0.0, 1.0]])
triangular = empty_overlap([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
assert np.allclose(line, 1, atol=1e-10)
assert square.min() > 1.001 and triangular.min() > 1.001
assert abs(square[0]**2 - 2) < 1e-9 and abs(triangular[0]**2 - 4 / 3) < 1e-9

# State counting: Fourier coefficient of the number of G points in a disc.
t = (np.arange(300) + 0.5) / 300 - 0.5
kx, ky = np.meshgrid(t, t, indexing='ij')
for radius_k in (0.8, 1.3):
    count = sum(((kx + u)**2 + (ky + v)**2 < radius_k**2).astype(float)
                for u, v in g3)
    for m in (1, 2):
        direct = np.mean(count * np.cos(2 * np.pi * m * kx))
        # tolerance: the counted function jumps between grid points
        assert abs(direct - radius_k * j1(2 * np.pi * radius_k * m) / m) < 5e-3

# ---------- material example: rough indices near 1550 nm ----------
n_silica, n_nitride, n_silicon = 1.444, 2.00, 3.48
wavelength, pitch, radius = 1550.0, 440.0, 0.2
ratio_nitride = (n_nitride / n_silica)**2
ratio_silicon = (n_silicon / n_silica)**2
assert ratio_nitride < 2 < ratio_silicon

# Random two-material patterns must keep bands 1 and 2 overlapping.
rng = np.random.default_rng(4)
diff = (g5[:, None] - g5[None]).astype(int) % 64
worst_overlap = np.inf
for trial in range(15):
    pixels = rng.random((8, 8)) < rng.uniform(0.1, 0.9)
    eps_grid = np.kron(np.where(pixels, n_nitride**2, n_silica**2), np.ones((8, 8)))
    coeff = np.fft.fft2(eps_grid) / 64**2
    inv = np.linalg.inv(coeff[diff[..., 0], diff[..., 1]])
    for pol in 'EH':
        overlap = bands(M, g5, inv, pol)[0] / bands(X, g5, inv, pol)[1]
        worst_overlap = min(worst_overlap, overlap)
bound_overlap = np.sqrt(2 / ratio_nitride)
assert worst_overlap > bound_overlap > 1

wedge = [np.array([i, j]) / 12 for i in range(7) for j in range(i + 1)]


def band_edges(n_rod, pol):
    """Top of band 1 and bottom of band 2 over the irreducible zone.

    With the plane waves used here, the H top of band 1 comes out low: by about
    0.006 for silicon rods and 0.001 for nitride rods.
    """
    inv = inverse_rods(g5, n_rod, n_silica, radius)
    f = np.array([bands(k, g5, inv, pol)[:2] for k in wedge])
    return f[:, 0].max(), f[:, 1].min()


def relative_gap(edges):
    return 200 * (edges[1] - edges[0]) / (edges[1] + edges[0])


nit_e, nit_h = band_edges(n_nitride, 'E'), band_edges(n_nitride, 'H')
sil_e, sil_h = band_edges(n_silicon, 'E'), band_edges(n_silicon, 'H')
assert relative_gap(nit_e) < 0 and relative_gap(nit_h) < 0
assert relative_gap(sil_e) > 0 and relative_gap(sil_h) < 0
assert sil_e[0] < pitch / wavelength < sil_e[1]


# ---------- independent real-space check of the plane-wave bands ----------
def finite_difference(k, n_rod, pol, size=60):
    def eps_at(ox, oy):
        sub = (np.arange(8) + 0.5) / 8 - 0.5
        xs = ((np.arange(size)[:, None] + ox + sub) / size - 0.5).ravel()
        ys = ((np.arange(size)[:, None] + oy + sub) / size - 0.5).ravel()
        inside = (xs[:, None]**2 + ys[None]**2 < radius**2).astype(float)
        fill = inside.reshape(size, 8, size, 8).mean(axis=(1, 3)).ravel()
        return n_silica**2 + (n_rod**2 - n_silica**2) * fill

    def derivative(kc):
        d = sp.lil_matrix(size * (sp.eye(size, k=1) - sp.eye(size)))
        d[size - 1, 0] = size * np.cos(2 * np.pi * kc)  # phase is +1 or -1 here
        return d.tocsr()
    dx = sp.kron(derivative(k[0]), sp.eye(size))
    dy = sp.kron(sp.eye(size), derivative(k[1]))
    if pol == 'E':
        op, mass = dx.T @ dx + dy.T @ dy, eps_at(0, 0)
    else:
        op = (dx.T @ sp.diags(1 / eps_at(0.5, 0)) @ dx
              + dy.T @ sp.diags(1 / eps_at(0, 0.5)) @ dy)
        mass = np.ones(size**2)
    w = eigsh(op.tocsc(), k=4, M=sp.diags(mass).tocsc(), sigma=0,
              v0=np.random.default_rng(1).random(size**2),
              return_eigenvectors=False)
    return np.sqrt(np.sort(w)[:2]) / (2 * np.pi)


inv_si = inverse_rods(g5, n_silicon, n_silica, radius)
fd_error = {}
# The H tolerance is wider: the field gradient jumps at the rod surface.
for pol, tol in (('E', 0.01), ('H', 0.05)):
    fd_error[pol] = max(np.max(np.abs(
        bands(k, g5, inv_si, pol)[:2] / finite_difference(k, n_silicon, pol) - 1))
        for k in (X, M))
    assert fd_error[pol] < tol

# ---------- threshold for rods: few waves against full calculation ----------
fill = np.pi * radius**2
s10 = float(rod_shape(np.array(2 * np.pi * radius)))
s11 = float(rod_shape(np.array(2 * np.pi * np.sqrt(2) * radius)))
contrast = n_nitride**2 - n_silica**2
mean_eps = n_silica**2 + fill * contrast
e10, e11 = fill * contrast * s10, fill * contrast * s11
few_x = 0.5 / np.sqrt(mean_eps - e10)
few_m = np.sqrt(0.5 / (mean_eps + 2 * e10 + e11))
inv_nit = inverse_rods(g5, n_nitride, n_silica, radius)
full_x = bands(X, g5, inv_nit, 'E')[1]
full_m = bands(M, g5, inv_nit, 'E')[0]
assert abs(few_x / full_x - 1) < 0.03 and abs(few_m / full_m - 1) < 0.03
few_threshold = n_silica * np.sqrt(1 + 1 / (fill * (4 * s10 + s11 - 1)))
threshold = brentq(lambda n: np.subtract(*band_edges(n, 'E')[::-1]),
                   n_nitride, n_silicon, xtol=1e-3)
assert (threshold / n_silica)**2 > 2

# ---------- weak grating and the same modulation along two axes ----------
dn = 0.01
delta = 2 * dn / n_silica
grating_pitch = wavelength / (2 * n_silica)
lo, hi = edges_1d(n_silica**2, delta)
lam_long, lam_short = grating_pitch / lo, grating_pitch / hi
inv_weak = inverse_cosine(g3, n_silica**2, delta)
weak_x = bands(X, g3, inv_weak, 'E')[:2]
weak_m = bands(M, g3, inv_weak, 'E')[0]
assert weak_m > weak_x[1]
phi_c = blocked_angle(n_silica**2, delta)
decay_length = grating_pitch / decay_per_period(delta) / 1000

# ---------- sizes of neglected effects (rough typical inputs) ----------
loss_db_cm, length_mm, heating, dn_dt = 1.0, 1.0, 60.0, 1.8e-4
slope_um, rod_height = 0.08, 1000.0
alpha = loss_db_cm * np.log(10) / 10 * 100
dn_loss = alpha / 2 * wavelength * 1e-9 / np.pi
dn_length = wavelength * 1e-9 / (np.pi * length_mm * 1e-3)
hot = band_edges(n_silicon + dn_dt * heating, 'E')
gap_long, gap_short = pitch / sil_e[0], pitch / sil_e[1]
dispersion = slope_um * (gap_long - gap_short) / 1000
disp_edges = band_edges(n_silicon + dispersion, 'E')
mean_si = n_silica**2 + fill * (n_silicon**2 - n_silica**2)
k_plane = 2 * np.pi * np.sqrt(mean_si) / wavelength
height_shift = 100 * (np.sqrt(1 + (np.pi / rod_height / k_plane)**2) - 1)

print(f"indices silica, nitride, silicon: {n_silica}, {n_nitride}, {n_silicon}")
print(f"design wavelength: {wavelength:.0f} nm")
print(f"weak grating: index amplitude {dn}, delta = {delta:.5f}")
print(f"weak grating pitch: {grating_pitch:.1f} nm")
print(f"1D gap edges: {lam_short:.2f} and {lam_long:.2f} nm")
print(f"1D gap width: {lam_long - lam_short:.2f} nm")
print(f"1D gap width: {c * 1e-3 * (1/lam_short - 1/lam_long):.3f} THz")
print(f"1D relative gap: computed {100*(hi-lo)*2*n_silica:.4f} %")
print(f"1D relative gap: formula delta/2 {50*delta:.4f} %")
print(f"1D field decay length at Bragg frequency: {decay_length:.1f} um")
print(f"2D weak, X edges: {grating_pitch/weak_x[1]:.2f}, "
      f"{grating_pitch/weak_x[0]:.2f} nm")
print(f"2D weak, lowest M state: {grating_pitch/weak_m:.1f} nm")
print(f"2D weak, f1(M)/f2(X): {weak_m/weak_x[1]:.4f}")
print(f"blocked half-angle: computed {np.degrees(phi_c):.3f} deg")
print(f"blocked half-angle: formula {np.degrees(np.sqrt(delta/2)):.3f} deg")
print(f"blocked share of Bloch-vector directions (not of energy flow): {100*4*phi_c/np.pi:.2f} %")
print(f"empty-lattice overlap bands 1-2, line: {line[0]:.4f}")
print(f"empty-lattice overlap bands 1-2, square: {square[0]:.4f}")
print(f"empty-lattice overlap bands 1-2, triangular: {triangular[0]:.4f}")
print(f"smallest overlap, first 10 pairs, square: {square.min():.4f}")
print(f"smallest overlap, first 10 pairs, triangular: {triangular.min():.4f}")
print(f"eps ratio nitride/silica: {ratio_nitride:.4f}")
print(f"eps ratio silicon/silica: {ratio_silicon:.4f}")
print(f"nitride bound on f1(M)/f2(X): {bound_overlap:.4f}")
print(f"smallest f1(M)/f2(X), 15 random patterns: {worst_overlap:.4f}")
print(f"rod lattice: pitch {pitch:.0f} nm, radius {radius*pitch:.0f} nm")
for name, edge in (("nitride E", nit_e), ("nitride H", nit_h),
                   ("silicon E", sil_e), ("silicon H", sil_h)):
    print(f"{name}: top band 1 {edge[0]:.4f}, bottom band 2 {edge[1]:.4f} (a/lambda)")
    print(f"{name}: signed gap {relative_gap(edge):.2f} % (negative = overlap)")
print(f"silicon E gap edges: {gap_short:.0f} and {gap_long:.0f} nm")
print(f"nitride few-wave f2(X), f1(M): {few_x:.4f}, {few_m:.4f} (a/lambda)")
print(f"nitride full f2(X), f1(M): {full_x:.4f}, {full_m:.4f} (a/lambda)")
print(f"threshold rod index, full: {threshold:.3f}")
print(f"threshold eps ratio, full: {(threshold/n_silica)**2:.3f}")
print(f"threshold rod index, few-wave: {few_threshold:.3f}")
print(f"plane-wave vs grid, largest difference E: {100*fd_error['E']:.2f} %")
print(f"plane-wave vs grid, largest difference H: {100*fd_error['H']:.2f} %")
print(f"index amplitude matching {loss_db_cm:.0f} dB/cm loss: {dn_loss:.2e}")
print(f"index amplitude for decay length {length_mm:.0f} mm: {dn_length:.2e}")
print(f"heating {heating:.0f} K, dn/dT {dn_dt:.1e} per K: long edge moves "
      f"{pitch/hot[0]-gap_long:.2f} nm")
print(f"silicon index slope {slope_um} per um, if constant: change across gap {dispersion:.4f}")
print(f"that index change moves long edge by {pitch/disp_edges[0]-gap_long:.2f} nm")
print(f"rod height {rod_height:.0f} nm: frequency rise about {height_shift:.1f} %")
print(f"nitride index where the bound ends: {np.sqrt(2)*n_silica:.3f}")
print("tests ok")
```

Running it gives:

```
indices silica, nitride, silicon: 1.444, 2.0, 3.48
design wavelength: 1550 nm
weak grating: index amplitude 0.01, delta = 0.01385
weak grating pitch: 536.7 nm
1D gap edges: 1544.63 and 1555.36 nm
1D gap width: 10.73 nm
1D gap width: 1.339 THz
1D relative gap: computed 0.6925 %
1D relative gap: formula delta/2 0.6925 %
1D field decay length at Bragg frequency: 49.3 um
2D weak, X edges: 1544.65, 1555.38 nm
2D weak, lowest M state: 1103.6 nm
2D weak, f1(M)/f2(X): 1.3997
blocked half-angle: computed 4.767 deg
blocked half-angle: formula 4.768 deg
blocked share of Bloch-vector directions (not of energy flow): 10.59 %
empty-lattice overlap bands 1-2, line: 1.0000
empty-lattice overlap bands 1-2, square: 1.4142
empty-lattice overlap bands 1-2, triangular: 1.1547
smallest overlap, first 10 pairs, square: 1.1180
smallest overlap, first 10 pairs, triangular: 1.1456
eps ratio nitride/silica: 1.9183
eps ratio silicon/silica: 5.8080
nitride bound on f1(M)/f2(X): 1.0211
smallest f1(M)/f2(X), 15 random patterns: 1.3156
rod lattice: pitch 440 nm, radius 88 nm
nitride E: top band 1 0.4132, bottom band 2 0.3424 (a/lambda)
nitride E: signed gap -18.73 % (negative = overlap)
nitride H: top band 1 0.4586, bottom band 2 0.3430 (a/lambda)
nitride H: signed gap -28.84 % (negative = overlap)
silicon E: top band 1 0.2703, bottom band 2 0.3236 (a/lambda)
silicon E: signed gap 17.97 % (negative = overlap)
silicon H: top band 1 0.4193, bottom band 2 0.3307 (a/lambda)
silicon H: signed gap -23.62 % (negative = overlap)
silicon E gap edges: 1360 and 1628 nm
nitride few-wave f2(X), f1(M): 0.3426, 0.4170 (a/lambda)
nitride full f2(X), f1(M): 0.3424, 0.4132 (a/lambda)
threshold rod index, full: 2.682
threshold eps ratio, full: 3.449
threshold rod index, few-wave: 2.789
plane-wave vs grid, largest difference E: 0.08 %
plane-wave vs grid, largest difference H: 1.29 %
index amplitude matching 1 dB/cm loss: 5.68e-06
index amplitude for decay length 1 mm: 4.93e-04
heating 60 K, dn/dT 1.8e-04 per K: long edge moves 4.40 nm
silicon index slope 0.08 per um, if constant: change across gap 0.0215
that index change moves long edge by 8.75 nm
rod height 1000 nm: frequency rise about 8.6 %
nitride index where the bound ends: 2.042
tests ok
```
